Dear colleague,

The first calculation in this letter is wrong, and I mark it as wrong from the outset. It adds pairwise dispersion to the lattice dynamics of a model of solid CO₂, leaves out the on-site force constant, and predicts a zone-centre frequency that the model does not have. After it come the symptom, the faulty line, the mended derivation and the size of the error in the frequencies you would set beside your spectra.

The model and the conventions

Each molecule is a point of mass M = 44 amu, so the modes treated are translations of whole molecules, without librations or internal vibrations. I assume a face-centred cubic lattice with one molecule per primitive cell and an assumed cube edge a = 5.6 Å. The nearest-neighbour distance is d = a/√2 = 3.96 Å and the number density is n = 4/a³. All numbers below belong to this model and are no measured properties of CO₂.

The energy has two parts. The dispersion part is a sum over pairs of φ(r) = −C₆/r⁶, with an assumed constant C₆ = 100 eV Å⁶ and no damping at any lattice distance. It is an explicit function of the positions, so its second derivatives simply add to those of the electronic energy, which density functional perturbation theory supplies. To stand for that electronic part I assume a repulsion B/r¹² between nearest neighbours.

Let R run over the lattice vectors, and let R also denote the length where it appears in a power or a ratio. Two sums over the infinite lattice are needed:

S₆ = Σ_(R≠0) (d/R)⁶ = 14.45,   S₈ = Σ_(R≠0) (d/R)⁸ = 12.80.

The static energy per molecule is 6B/d¹² − C₆S₆/(2d⁶). I require it to be stationary in d, so that the crystal is free of stress, and this fixes B = C₆S₆d⁶/24.

I work in the harmonic approximation, with displacements u(R) and Cartesian indices α, β. The force constants of the dispersion energy E are Φ_αβ(R) = ∂²E/∂u_α(0)∂u_β(R). Every site is a centre of inversion, so their Fourier transform is a cosine sum:

D_αβ(q) = (1/M) Σ_R Φ_αβ(R) cos(q·R).   (1)

The repulsion contributes a matrix A(q) of the same kind. I take it to be correctly built throughout, with A(0) = 0; its form is derived below. The squared angular frequencies ω² are the eigenvalues of A + D. Their natural unit is Ω² = C₆/(Md⁸), and I quote frequencies as wavenumbers ω/(2πc).

The wrong attempt

Write e for the unit vector along R. For any pair energy that depends on distance, the chain rule gives the second derivatives with respect to the components of the separation:

φ_αβ(R) = φ″ e_α e_β + (φ′/R)(δ_αβ − e_α e_β).

The separation of the molecules at 0 and R is R + u(R) − u(0). One derivative with respect to each displacement therefore brings one minus sign, and Φ_αβ(R) = −φ_αβ(R) for R ≠ 0. With φ′ = 6C₆/R⁷ and φ″ = −42C₆/R⁸,

Φ_αβ(R) = (6C₆/R⁸)(8 e_α e_β − δ_αβ),   R ≠ 0.   (2)

These constants decay as R⁻⁸, so their lattice sum converges absolutely. The attempt now argues that a molecule has no dispersion interaction with itself, drops the term R = 0 from (1), and takes for the dispersion matrix

W_αβ(q) = (1/M) Σ_(R≠0) Φ_αβ(R) cos(q·R).   (3, wrong)

At q = 0 all the cosines equal 1. Cubic symmetry makes the average of e_α e_β over each shell of neighbours equal to δ_αβ/3, so each site contributes on average 6(8/3 − 1)C₆/R⁸ = 10C₆/R⁸ to each diagonal element of the sum. Hence

W_αβ(0) = ω₀² δ_αβ,   ω₀² = 10 S₈ Ω².   (4)

Since A(0) = 0, the attempt concludes, wrongly, that dispersion gives the crystal a threefold degenerate zone-centre mode at ω₀, which is 36.2 cm⁻¹.

The symptom

With one molecule per cell, a mode at q = 0 moves every molecule by the same vector u. No distance changes, so an energy that depends on distances cannot change. Equation (4) nevertheless charges ½Mω₀²u² per molecule, which is 1.06 meV for carrying the whole crystal through 0.1 Å. The three acoustic branches, which must start from zero, start from ω₀. Moreover, W(q) differs from W(0) by terms of order q², as does A(q) from A(0), so these branches leave the zone centre with zero slope. The calculated crystal carries no sound.

You can tell this gap from a convergence error by lengthening the sum. Every shell adds a positive amount to (4). The twelve nearest neighbours already supply the fraction 12/S₈, or 93.7 %, of ω₀², and each further shell makes the gap larger.

The faulty line

Equation (2) is right, and (3) is the faulty line. The absence of self-interaction removes the term R = 0 from the sum for the energy. It does not remove that term from the sum for the second derivatives. The constant Φ_αβ(0) measures the curvature of the energy when one molecule moves and all others stay in place, and that motion changes the distance from this molecule to every other.

The mended derivation

Expand the pair sum in the displacements. The linear term vanishes by inversion symmetry. With Δ = u(R) − u(R′), and with each pair counted twice in the double sum, the quadratic term is

E₂ = ¼ Σ_(R≠R′) Σ_αβ φ_αβ(R − R′) Δ_α Δ_β.

The product Δ_αΔ_β contains cross terms between two different sites and terms with both displacements on one site. The cross terms give (2). The terms on one site, which the attempt lost, give

Φ_αβ(0) = Σ_(R≠0) φ_αβ(R) = −Σ_(R≠0) Φ_αβ(R).   (5)

This is the acoustic sum rule: the force constants summed over all R, the origin included, vanish. It fixes the on-site term from the pair terms and leaves nothing to choose. Putting (5) into (1) gives

D_αβ(q) = (1/M) Σ_(R≠0) φ_αβ(R) [1 − cos(q·R)],   (6)

which holds for any pair energy with convergent sums on this lattice. For dispersion it reads

D_αβ(q) = (6C₆/M) Σ_(R≠0) (δ_αβ − 8 e_α e_β) [1 − cos(q·R)]/R⁸.   (7)

Each term vanishes separately at q = 0. The acoustic branches therefore start from zero for any cutoff radius, provided that the on-site term is summed over the same neighbours as the pair terms.

In the cubic model (5) is Φ_αβ(0) = −Mω₀²δ_αβ, with diagonal elements of −0.212 eV/Å². The sign follows from the Laplacian ∇²φ = −30C₆/r⁸: a molecule on its site sits at a maximum of the dispersion energy, and the repulsion holds it there. Leaving out a negative curvature stiffens the crystal. Comparing (3) with (6) gives, at every wavevector,

W_αβ(q) = D_αβ(q) + ω₀² δ_αβ.

A multiple of the unit matrix leaves the eigenvectors unchanged and shifts all eigenvalues alike, so on every branch

ω_wrong² = ω² + ω₀².   (8)

The reduction of the error to one number used cubic symmetry and one site per cell. With several atoms in the cell, the same expansion gives each atom its own 3 × 3 on-site block, equal to minus the sum of its blocks with all other atoms.

What the mended matrix gives at long wavelengths

Take q along the cube axis x. Mirror symmetry makes the matrices diagonal, with xx for the longitudinal branch (L) and yy = zz for the two transverse branches (T). Expanding the cosine in (6) gives ω = vq, where v is the speed of sound. The dispersion part of the elastic modulus nMv² is

(n/2) Σ_(R≠0) φ_αα(R) R_x²,   (9)

with α = x for L and α = y for T, and no sum over α. In the stress-free crystal the two full moduli are the elastic constants C₁₁ and C₄₄.

The terms of (9) fall as R⁻⁶. Suppose you stop the sum at a radius R_c, keeping a and B fixed, and replace the sites beyond it by a uniform density n. The radial integral of the omitted part is ∫ r⁻⁴ dr = 1/(3R_c³). The angular averages of e_x², e_x⁴ and e_x²e_y² are 1/3, 1/5 and 1/15. The omitted parts are then

L: (4πn²C₆/R_c³)(1/3 − 8/5) = −(76π/15) n²C₆/R_c³,
T: (4πn²C₆/R_c³)(1/3 − 8/15) = −(4π/5) n²C₆/R_c³.   (10)

Truncation thus leaves both moduli too large, by an error that falls as R_c⁻³.

The tail also produces a term that is not analytic in q. Multiply φ by a smooth function f(r) that is 0 near the origin and 1 beyond some radius. The remainder (1 − f)φ has finite range and contributes an analytic function of q to (6). Let F(k) be the three-dimensional Fourier transform of fφ. Poisson's summation formula turns its contribution to (6) into a sum over reciprocal lattice vectors G:

(n/M) Σ_G [(q + G)_α (q + G)_β F(|q + G|) − G_α G_β F(|G|)].

The terms with G ≠ 0 are smooth at q = 0. The term G = 0 is (n/M) q_α q_β F(q), where

F(q) = −(4πC₆/q) ∫₀^∞ f(r) sin(qr) r⁻⁵ dr.

Separate the first two Taylor terms of the sine, which give a constant and a term in q². In what is left the integral converges at the origin with f replaced by 1, and that replacement changes F by a series in even powers of q. With s = qr there remains

−4πC₆q³ ∫₀^∞ (sin s − s + s³/6) s⁻⁵ ds = −π²C₆q³/12,

because four integrations by parts reduce the integral to (1/24) ∫₀^∞ (sin s)/s ds = π/48. The nonanalytic part of the dynamical matrix is therefore

−(π²nC₆/(12M)) |q|³ q_α q_β.   (11)

It is of fifth order in q and softens displacements along q. Since W and D differ by a constant, W contains the same term (11), and a check of this term would not reveal the slip.

The size of the error

For the full frequencies I need A(q). The second derivatives of B/r¹² at the distance d are (12B/d¹⁴)(14 e_α e_β − δ_αβ), and the prefactor equals MΩ²S₆/2. Put q = 2πξ/a along x, so that ξ = 1 is the zone boundary. Four nearest neighbours have R_x = 0 and drop out of (6). The other eight have cos(q·R) = cos πξ and e_x² = 1/2; four of them have e_y² = 1/2 and four have e_y = 0. Thus

A_xx = 24 S₆ Ω² (1 − cos πξ),   A_yy = A_zz = 10 S₆ Ω² (1 − cos πξ).

Adding (7), summed over the infinite lattice, gives the correct frequencies, and (8) gives the wrong ones. Both are in cm⁻¹.

ξ       branch    correct    wrong    wrong/correct
0       L, T      0          36.2     unbounded
1/10    L         9.0        37.3     4.16
1/10    T         6.9        36.8     5.37
1/2     L         43.5       56.6     1.30
1/2     T         31.0       47.6     1.54
1       L         64.2       73.7     1.15
1       T         43.7       56.7     1.30

The ratio is √(1 + ω₀²/ω²), so the lowest modes suffer most. Even at the zone boundary the longitudinal frequency is 15 % too high and the transverse one 30 % too high. Setting the three frequencies at q = 0 to zero by hand would leave all these errors in place.

The error over the whole spectrum has a closed form. The zone average of cos(q·R) vanishes for R ≠ 0, so the mean of ω² over the zone and the three branches is one third of the trace of the total on-site block, divided by M. The twelve repulsive neighbours give 12 × (S₆/2)(14/3 − 1)Ω² = 22S₆Ω², and hence

⟨ω²⟩ = (22 S₆ − 10 S₈) Ω².

The attempt loses the second term, which is the whole effect of dispersion on this mean at fixed lattice constant. It puts the root-mean-square frequency at 57.0 cm⁻¹ in place of 44.1 cm⁻¹, too high by 29 %.

The mended model has sound speeds of 1500 m/s (L) and 1160 m/s (T) along the cube axis, corresponding to C₁₁ = 3.75 GPa and C₄₄ = 2.23 GPa, where the attempt gives branches of zero slope. By (10), a cutoff at R_c = 15 Å would raise these moduli by 1.0 % and 0.28 %. On the longitudinal branch at ξ = 1/10, the magnitude of the nonanalytic term (11) is 0.26 % of the correct ω², while the omitted on-site term is 16.3 times that ω².

If you hold frequencies of this model computed with (3), you can repair them without repeating the sums. Read ω₀ from the spurious zone-centre mode and, by (8), replace each frequency by √(ω_wrong² − ω₀²).